Condition for a camel's-back X valley in zinc-blende semiconductors

In a zinc-blende crystal with cubic lattice constant a, the two lowest conduction levels at X = (0, 0, 2π/a) are non-degenerate and carry the symmetry labels X1 and X3. Take the lower level as the zero of energy and let Δ > 0 be the splitting. Which of the two is called X1 depends on the atom chosen as origin. Below, index 1 means the lower level and index 3 the upper one. The wavevector k is measured from X along the cubic axis z. Spin is left out except for the factor two in counting states, and m_e is the free-electron mass.

**(a) Construct the two-level Hamiltonian along the axis, to second order in the effect of all other bands.**

Write the wavefunction as exp(ikz) times a combination of the Bloch functions φ_n at X. Since p_z exp(ikz) = exp(ikz)(p_z + ħk), the Hamiltonian acting on that combination is

H = H₀ + (ħk/m_e) p_z + ħ²k²/2m_e.

Two symmetries fix the matrix elements. Complex conjugation turns a Bloch function at X into one at −X, which differs from X by a reciprocal lattice vector. A non-degenerate φ_n is therefore proportional to its conjugate and can be chosen real. As p_z = −iħ∂/∂z, its elements between real functions are imaginary. A diagonal element must also be real, so it vanishes: neither level has a term linear in k.

The second symmetry is the fourfold rotation-inversion about an atom, (x, y, z) → (y, −x, −z). It multiplies φ₁ and φ₃ by factors of opposite sign and reverses p_z. The element ⟨φ₁|p_z|φ₃⟩ is thus allowed. Choosing the sign of φ₃ suitably, write

(ħ/m_e)⟨φ₁|p_z|φ₃⟩ = −iP, P > 0.

The remaining bands enter by second-order perturbation theory. They change the coefficient of k² in each diagonal element:

A₁ = ħ²/2m_e + Σ′ |(ħ/m_e)⟨φ_n|p_z|φ₁⟩|²/(E₁ − E_n),

A₃ = ħ²/2m_e + Σ′ |(ħ/m_e)⟨φ_n|p_z|φ₃⟩|²/(E₃ − E_n).

The prime leaves out both levels of the pair, whose mutual coupling is kept explicitly. Bands below a level raise its curvature and bands above reduce it. Remote bands give no off-diagonal k² term, because p_z appears twice and is then even under the rotation-inversion, while φ₁ and φ₃ have opposite signs. The result is

H(k) = [[A₁k², −iPk], [iPk, Δ + A₃k²]].

Define m₁ and m₃ by A₁ = ħ²/2m₁ and A₃ = ħ²/2m₃. These are the longitudinal masses the levels would have without their mutual coupling. Assume A₁ > 0 and A₃ > 0 unless stated otherwise.

**(b) Find the longitudinal mass of the lower band at X, and the splitting at which it diverges.**

The eigenvalues satisfy

(A₁k² − E)(Δ + A₃k² − E) = P²k²,

since (−iPk)(iPk) = P²k². The lower band starts at E = 0 and is even in k, so put E = αk² + βk⁴ + … . The terms in k² give

(A₁ − α)Δ = P², hence α = A₁ − P²/Δ.

The terms in k⁴ give

(A₁ − α)(A₃ − α) − βΔ = 0, hence β = P²(A₃ − α)/Δ².

The mass at X is defined by α = ħ²/2m_X. Dividing α by A₁ gives

m_X = m₁/(1 − Δc/Δ), Δc = P²/A₁ = 2m₁P²/ħ².

The upper level repels the lower one, with a strength that grows as k²/Δ. For large Δ this is negligible and m_X → m₁. As Δ falls towards Δc, with P and A₁ held fixed, the repulsion cancels the band's own curvature and m_X → +∞. Just below Δc the mass is large and negative, so X has become a maximum along the axis. The inverse mass passes smoothly through zero.

**(c) Show that the lower band has its minima away from X if and only if Δ < Δc, and that there is then one minimum on each side.**

A local expansion does not exclude a lower energy at larger k, so use the whole matrix. Its trace, (A₁ + A₃)k² + Δ, is positive. The upper eigenvalue is therefore positive, and the lower one has the sign of the determinant,

det H = A₁k²(Δ + A₃k²) − P²k² = k²(A₁A₃k² + A₁Δ − P²).

If Δ ≥ P²/A₁, the determinant is positive for every k ≠ 0. The lower band then lies above its value at X everywhere, and X is the minimum. If Δ < P²/A₁, the band is negative for

0 < k² < (P² − A₁Δ)/(A₁A₃)

and positive beyond. Its minimum then lies inside this interval, and by evenness another lies at −k.

To count the minima, set q = k² and solve the quadratic for the lower root:

E = ½[(A₁ + A₃)q + Δ] − S,

S² = ¼[Δ + (A₃ − A₁)q]² + P²q.

S² has the form aq² + bq + c, here with a = ¼(A₃ − A₁)², b = ½(A₃ − A₁)Δ + P² and c = ¼Δ². Differentiating its square root twice gives d²S/dq² = (4ac − b²)/(4S³), where

b² − 4ac = P²[P² + (A₃ − A₁)Δ].

Below threshold P² > A₁Δ, so the bracket exceeds A₃Δ > 0. Hence d²S/dq² < 0 and d²E/dq² > 0. A convex function of q has one minimum, which means one value of |k|. This double-minimum shape is the camel's back.

**(d) What replaces the parabola at threshold? Does the infinite mass make the density of states infinite, and what changes if A₃ < 0?**

At Δ = Δc, α = 0 and P² = A₁Δc, so the expansion in (b) becomes

E = (A₁A₃/Δc)k⁴ + O(k⁶).

Let the transverse motion add ħ²k_t²/2m_t. For each k the transverse motion has the two-dimensional density of states m_t/(πħ²), spin included. Energies up to E allow k over a length 2(E/β)^(1/4), with β = A₁A₃/Δc. Multiplying the two and dividing by 2π gives, per X valley,

g(E) = (m_t/π²ħ²)(E/β)^(1/4).

This vanishes at the band edge, though more slowly than the E^(1/2) of a parabolic valley. It is the leading term only: with P and A from (g) and Δ = Δc, the exact two-level result is 2% larger at 1 meV and 12% larger at 26 meV. Remote bands also contribute to β; in the pseudopotential crystal of (g) they lower it by 4%. The mass diverges; the density of states does not.

If A₃ < 0, the quartic coefficient at threshold is negative. States below the X level then exist already at Δ = Δc and, by continuity, at slightly larger Δ, where m_X is still positive. The divergence of m_X remains at Δc, but it no longer marks the onset of minima away from X. The two-level model is then also unbounded below at large k and needs higher terms. The criterion in (c) therefore rests on A₃ > 0.

**(e) For A₁ = A₃ = A, find the position of the minima, the barrier between them and the longitudinal mass there.**

Now S = √(Δ²/4 + P²k²) and

E(k) = Δ/2 + Ak² − S.

Since dS/dk = P²k/S, the condition dE/dk = 0 reads k(2A − P²/S) = 0. Away from X this requires S = P²/2A = Δc/2. Squaring gives P²k_m² = (Δc² − Δ²)/4. With δ = Δ/Δc and Δc = P²/A,

k_m = (P/2A)√(1 − δ²).

The energy at the minimum follows from Ak_m² = (Δc² − Δ²)/(4Δc):

E(k_m) = Δ/2 + Δc/4 − Δ²/(4Δc) − Δc/2 = −(Δc − Δ)²/(4Δc).

The barrier at X is therefore

E_b = (Δc/4)(1 − δ)².

The second derivative is 2A − P²/S + P⁴k²/S³. At the minimum the first two terms cancel, leaving

P²·[(Δc² − Δ²)/4]·(8/Δc³) = 2A(1 − δ²).

Setting this equal to ħ²/m_min gives

m_min = m₁/(1 − δ²).

This mass also diverges at threshold, as Δ rises to Δc from below. For δ = 1 − ε with small ε, m_min ≈ m₁/(2ε) while m_X ≈ −m₁/ε, so the mass at the minima is half as large in magnitude.

In the opposite limit, Δ → 0, the minima move out to P/2A, the barrier tends to Δc/4 and m_min → m₁. At Δ = 0 the bands are Ak² ± Pk and cross at X with finite slope, so no mass can be assigned there. This is the case of the diamond structure, where the two atoms are identical and the levels coincide.

**(f) Give the full mass tensor, and explain why the transverse mass does not diverge.**

Applying the rotation-inversion twice gives a half-turn about z. It leaves φ₁ and φ₃ unchanged and reverses p_x and p_y, so neither operator couples the two levels. The transverse curvature at X contains no term in 1/Δ. The rotation-inversion also makes the x and y directions equivalent and forbids mixed quadratic terms. At X the tensor is

diag(m_t, m_t, m_X).

This tensor holds at X itself. The product k_xk_y changes sign under the rotation-inversion, so an off-diagonal term proportional to k_xk_y is allowed between the two levels. It enters the energy only at fourth order, with a coefficient proportional to 1/Δ, so it leaves the masses at X unchanged but narrows the parabolic range as Δ falls. In the crystal of (g) at Δ = 0.016 eV, the apparent mass at 0.4 nm⁻¹ from X is 0.50 m_e along [110] and 0.21 m_e along [100].

At the minima the rotation-inversion reverses k. Time reversal restores it, and the combination acts as a quarter-turn of the transverse wavevector. The two transverse masses are therefore equal there too, and the longitudinal one is m_min. Their common transverse value can differ somewhat from m_t, because the state at k_m contains some of the upper level.

The three inequivalent X points give three valleys above threshold. Below it there are six minima, joined in pairs across the X points.

**(g) Evaluate the results for Δ = 0.35 eV, P = 0.135 eV nm, m₁ = m₃ = 0.90 m_e, m_t = 0.25 m_e and a = 0.545 nm, and estimate what the model leaves out.**

These are rough values in the regime of GaP, not a fit to it. With ħ²/2m_e = 0.0381 eV nm²,

A = 0.0381/0.90 = 0.0423 eV nm²,

Δc = 0.135²/0.0423 = 0.43 eV, δ = 0.813.

The splitting is below threshold, so there is a camel's back:

k_m = [0.135/(2 × 0.0423)]√(1 − 0.813²) = 0.93 nm⁻¹ = 0.08 × 2π/a,

E_b = (0.4305 eV/4)(1 − 0.813)² = 3.8 meV,

m_X = 0.90 m_e/(1 − 1/0.813) = −3.9 m_e,

m_min = 0.90 m_e/(1 − 0.813²) = 2.7 m_e.

With P and A fixed, the mass at X is 2.7 m_e at Δ/Δc = 1.5, 9.9 m_e at 1.1 and 91 m_e at 1.01. It is −89 m_e at 0.99 and −8.1 m_e at 0.9.

The barrier is sensitive because it contains (1 − δ)². Lowering Δ by 10% roughly doubles it; raising Δ by 10% reduces it to 1.2 meV. It is more sensitive still to P, which enters Δc squared: lowering P by 5% gives 1.0 meV, raising it by 10% gives 14 meV, and lowering it by 10% puts Δc below Δ and removes the camel's back.

*Comparison with a full band.* The two-level model can be set against a crystal described by a local empirical pseudopotential, diagonalized in 108 plane waves with the same a. For squared reciprocal vectors 3, 8 and 11, in units of (2π/a)², the symmetric form factors are −0.22, 0.03 and 0.07 Ry. The antisymmetric ones are 0.12 Ry at 3 and 0.02 Ry at 11. These too are rough GaP-like values. The antisymmetric factor at 4 is varied to tune Δ (0.044, 0.047 and 0.049 Ry in the three cases below), while P, A₁ and A₃ are computed from the states at X. In this range the lower level vanishes at the anion site and is nonzero at the cation site, the reverse of the order in GaP; its density is about three times larger at the interstitial site surrounded by anions than at the cation. The two levels cross at 0.059 Ry. At 0.07 Ry, the value usually taken for GaP, the lower level is on the anion and Δ/Δc = 1.4, so this potential then shows no camel's back. The crystal is therefore a test of the formulas, not a model of the GaP valley. The curvature of the full band, taken by finite differences, gives:

- Δ/Δc = 1.2 (Δ = 0.48 eV): m_e/m_X = 0.167, minimum at X.
- Δ/Δc = 1.0 (Δ = 0.40 eV): m_e/m_X = 0.000.
- Δ/Δc = 0.8 (Δ = 0.32 eV): m_e/m_X = −0.249, minimum 0.80 nm⁻¹ from X.

The formula of (b) gives 0.167, 0 and −0.249. Over the same range the transverse mass at X stays between 0.199 and 0.204 m_e. In the last case the full barrier is 2.75 meV. The two-level model with its computed, unequal curvatures gives 2.67 meV, or 3% less than the full band. That difference measures the remote-band terms beyond second order. These values are unchanged in a basis of 388 plane waves if the form factor is retuned to Δ/Δc = 0.8. At fixed form factors the larger basis lowers Δ by 3 meV, which moves the minimum to 0.815 nm⁻¹ and raises the barrier to 2.96 meV.

Equal curvature is a poorer approximation. This crystal has A₃/A₁ = 1.54 at Δ/Δc = 0.8. Using that ratio in the worked example, with the other parameters fixed, and minimizing numerically gives k_m = 0.75 nm⁻¹ and a barrier of 2.5 meV, one third below the equal-curvature value. The direction of this correction depends on the order of the levels. With the lower level on the anion, as in GaP, and again Δ/Δc = 0.8, the ratio is 0.61. The example then gives k_m = 1.17 nm⁻¹ and a barrier of 5.8 meV, about half as large again as the equal-curvature value. The threshold does not move, since it does not contain A₃.

*Temperature and transport.* At 300 K, k_BT = 25.9 meV, nearly seven times the barrier. Electrons then occupy the region around X as well as the two minima. Let Z be the integral of exp[−(E − E_min)/k_BT] over k. Evaluated numerically for the example band, it is 0.76 of the value for two separate parabolas of mass m_min. Treating the minima as independent valleys thus overestimates the number of thermally available states by about 32%, relative to the correct count in this model.

The thermal average of d²E/dk², set equal to ħ²/m_long, gives m_long = 2.75 m_e. Its closeness to m_min does not validate the parabolas, as the count of states shows. For an energy-independent scattering time τ, the conductivity mass averaged over the three valley directions is

m_c = 3/(1/m_long + 2/m_t) = 3 m_e/(1/2.75 + 2/0.25) = 0.36 m_e.

The light transverse directions dominate it, so even a very large longitudinal mass has a limited effect on this average. For a rough mobility μ = 150 cm²/Vs, τ = m_cμ/e gives a collision broadening ħ/τ = 22 meV, also well above the barrier. The effective density of states,

N_c = 3 × 2 × (m_t k_BT/2πħ²) × Z/2π = 4.6 × 10¹⁹ cm⁻³,

is much larger than an electron density of 10¹⁸ cm⁻³. Their ratio is 0.02, so degeneracy is weak at that density. Both m_c and N_c assume parabolic transverse motion with a fixed m_t. In the pseudopotential crystal at Δ/Δc = 0.8, integrating the full band in three dimensions at 300 K gives m_c 10 to 12% larger and N_c about 6% larger than these formulas, so the values above carry errors of that size.

For a GaP-like material, then, an assumption that fails at room temperature is that of sharply defined, separately occupied minima. A barrier of a few meV should not be used there as if it separated six independent valleys. The band near X should be integrated as a whole. The values of k_m, E_b and m_min describe the band itself, and their accuracy is set mainly by how well Δ, P and the two curvatures are known. Polar coupling to lattice vibrations, which also changes the masses, is not included in these estimates.
